# Diffusion Length from Goodman's Constant-Photovoltage Plot

A uniformly doped n-type semiconductor has a depleted surface. Steady, uniform light with photon energy above the gap enters through that surface. The incident photon flux is \(I\), the reflectance is \(R\), and \(\Phi=(1-R)I\) is the flux that enters. The absorption coefficient is \(\alpha\), and \(z=1/\alpha\) is the optical penetration depth. At each wavelength \(I\) is adjusted until the surface photovoltage \(V\), the light-induced reduction of the surface barrier, has the same chosen value. The required \(\Phi\) is then plotted against \(z\).

Let \(x\) be the depth below the surface, \(w\) the depletion width and \(y=x-w\) the depth below the depletion edge. The excess hole density is \(p(y)\); holes have diffusivity \(D\) and lifetime \(\tau\), both constant, and \(L=\sqrt{D\tau}\). The region \(y>0\), called the base, is field-free and in low injection: \(p\) is far below the doping. Each absorbed photon makes one electron-hole pair, transport is one-dimensional, and no light returns from the back. Until part (f) the base is taken as infinitely thick.

## (a) Holes delivered to the surface

**Find the relation between \(\Phi\), the hole flux \(J\) reaching the surface, and the edge density \(p(0)\).**

**Solution.** In the steady state, diffusion and generation balance recombination. For a general generation rate \(g(y)\),
\[
D\,p''-\frac{p}{\tau}+g(y)=0,\qquad p\to0\ \text{as}\ y\to\infty .
\]
Only the flux at the edge is needed, so the equation can be projected instead of solved. Multiply by \(e^{-y/L}\) and integrate over the base. Two integrations by parts give
\[
\int_0^\infty e^{-y/L}p''\,dy
=\Big[e^{-y/L}p'+\tfrac1L e^{-y/L}p\Big]_0^\infty+\frac1{L^2}\int_0^\infty e^{-y/L}p\,dy .
\]
The bracket vanishes at infinity and contributes \(-p'(0)-p(0)/L\). The remaining integrals of \(p\) carry the factor \(D/L^2-1/\tau\), which is zero because \(L^2=D\tau\). Therefore
\[
D\,p'(0)+\frac{D}{L}p(0)=\int_0^\infty g(y)\,e^{-y/L}\,dy. \tag{1}
\]
Since \(p'(0)>0\) means diffusion towards smaller \(y\), \(Dp'(0)\) is the hole flux leaving the base for the surface. If the edge collects perfectly, \(p(0)=0\), and (1) shows that a hole created at depth \(y\) is collected with probability \(e^{-y/L}\). This is how \(L\) enters the measurement.

The light that reaches the edge is \(\Phi e^{-\alpha w}\), so \(g=\alpha\Phi e^{-\alpha w}e^{-\alpha y}\) and
\[
\int_0^\infty g\,e^{-y/L}dy=\Phi e^{-\alpha w}\frac{\alpha}{\alpha+1/L}
=\Phi e^{-\alpha w}\frac{\alpha L}{1+\alpha L}.
\]
This also holds at \(\alpha L=1\), where a trial solution of the hole equation proportional to \(e^{-\alpha y}\) would fail.

The depletion layer absorbs \(\Phi(1-e^{-\alpha w})\). Its field drives holes to the surface, and recombination on the way is neglected, so
\[
J=D\,p'(0)+\Phi\,(1-e^{-\alpha w}).
\]
Use this to eliminate \(Dp'(0)\) from (1):
\[
J+\frac DL p(0)=\Phi\Big[1-e^{-\alpha w}+e^{-\alpha w}\frac{\alpha L}{1+\alpha L}\Big].
\]
Because \(1-\alpha L/(1+\alpha L)=1/(1+\alpha L)\),
\[
J+\frac DL\,p(0)=\Phi\,\eta(\alpha),\qquad
\eta=1-\frac{e^{-\alpha w}}{1+\alpha L}. \tag{2}
\]
For \(w\to0\) there are two simple limits. If \(\alpha L\gg1\), \(\eta\to1\): all holes are born within reach of the surface. If \(\alpha L\ll1\), \(\eta\to\alpha L\), the fraction of the light absorbed within one diffusion length.

## (b) What a fixed photovoltage fixes

**Show which quantities in (2) are the same at every wavelength when \(V\) is held constant.**

**Solution.** In the dark, equal electron fluxes \(J_0\) cross the barrier in the two directions. Light lowers the barrier seen from the bulk by \(qV\), which raises the flux towards the surface to \(J_0e^{qV/kT}\). The return flux stays at \(J_0\), because the barrier seen from the surface is taken as unchanged. No net current flows at open circuit, so the arriving holes must be matched by a net arrival of electrons:
\[
J=J_0\left(e^{qV/kT}-1\right). \tag{3}
\]
Fixed \(V\) therefore means fixed \(J\). It also means a fixed barrier, and so a fixed field and a fixed \(w\). With the field fixed, the surface and depletion layer relate \(J\) to \(p(0)\) by some increasing function. That function need not be linear, but a given \(J\) selects one \(p(0)\). Hence
\[
K\equiv J+\frac DL\,p(0)
\]
does not depend on wavelength.

The assumption here is that the front region responds to light only through the number of holes delivered, and not through where they were created. Holes created inside the depletion layer violate this slightly; part (d) shows how little it matters.

## (c) The plot

**For a depletion layer much thinner than \(z\) and \(L\), find the form of the plot and its intercept on the \(z\) axis. What does surface recombination do to it?**

**Solution.** Put \(w\to0\) in (2). Then \(\eta=\alpha L/(1+\alpha L)\) and
\[
\Phi=\frac K\eta=K\,\frac{1+\alpha L}{\alpha L}=K\Big(1+\frac zL\Big)=\frac KL\,(z+L). \tag{4}
\]
The plot is a straight line of slope \(K/L\), and its extrapolation reaches \(\Phi=0\) at
\[
z=-L .
\]
The diffusion length is the magnitude of this negative intercept. In practice it is the value of the fitted line at \(z=0\) divided by its slope, so the absolute scale of the flux meter cancels.

The surface enters through \(K\) alone. At fixed \(J_0\), a surface that takes up holes slowly needs a larger \(p(0)\) to pass the same \(J\), so \(K\) and the slope rise. If the same surface states also carry the electron exchange, slowing them lowers \(J_0\) and \(J\) as well, and the slope falls. In either case the intercept stays.

This was tested by solving the hole equation numerically with \(w=0\), a base \(20L\) thick and \(L=17.613\) µm, and searching at eight wavelengths for the flux that gives \(V=10\) mV. Four surface laws were used: \(J=Sp(0)\) with \(S=2\times10^5\) and with \(10^2\) cm/s, one law rising faster than linearly and one that saturates. The slopes ran from \(8.07\times10^{10}\) to \(1.49\times10^{12}\) cm⁻²s⁻¹ per µm, a factor of 18. All four intercepts gave 17.613 µm.

## (d) The depletion layer

**Find how a small but finite \(w\) changes the line, and find \(p(0)/J\) for a deep barrier.**

**Solution.** From (2),
\[
\Phi=K\frac{1+\alpha L}{1+\alpha L-e^{-\alpha w}} .
\]
Expand \(e^{-\alpha w}=1-\alpha w+\tfrac12\alpha^2w^2-\dots\) The denominator becomes
\[
\alpha(L+w)-\tfrac12\alpha^2w^2=\alpha(L+w)\Big[1-\frac{\alpha w^2}{2(L+w)}\Big].
\]
Since \((1+\alpha L)/\alpha=z+L\), inverting the bracket to the same order gives
\[
\Phi\simeq\frac{K}{L+w}\Big[z+L+\frac{w^2}{2(L+w)}(1+\alpha L)\Big]. \tag{5}
\]
To first order in \(w\) the slope changes from \(K/L\) to \(K/(L+w)\), but the intercept remains \(-L\), not \(-(L+w)\). Within (2), the intercept is disturbed first at order \(w^2\).

For the edge density, let \(u(x)\) be the hole potential energy in units of \(kT\), zero at the edge. In a fully depleted layer it is parabolic:
\[
u=-\frac{(w-x)^2}{2L_D^2},\qquad L_D^2=\frac{\varepsilon kT}{q^2N},
\]
with \(\varepsilon\) the permittivity, \(N\) the doping and \(L_D\) the Debye length. The hole flux towards the surface is
\[
J=D\Big(\frac{dp}{dx}+p\frac{du}{dx}\Big)=D\,e^{-u}\frac{d}{dx}\big(p\,e^{u}\big).
\]
Treat \(J\) as constant through the layer, multiply by \(e^u/D\) and integrate from the surface to the edge. The surface term \(p\,e^{u}\) is suppressed by \(e^{-q\psi/kT}\), where \(\psi\) is the band bending in volts, and is dropped for a deep barrier. What remains is
\[
p(0)=\frac JD\int_0^w e^{u}dx\simeq\frac JD\,L_D\sqrt{\frac\pi2},
\qquad
S=\frac{J}{p(0)}=\frac{D}{L_D}\sqrt{\frac2\pi}. \tag{6}
\]
The integral was extended to a half Gaussian, which requires \(w\gg L_D\). The sharp edge is also an approximation: the real potential rounds off over about \(L_D\), just where the integral gathers its weight, so (6) gives the order of magnitude of \(S\), not a precise value. The share of \(p(0)\) in \(K\), relative to \(J\), is \(D/(LS)=\sqrt{\pi/2}\,L_D/L\). When this is small, so is any error made in (b) by ignoring where in the layer holes are created.

## (e) Constant flux instead of constant photovoltage

**Suppose \(\Phi\) is held fixed and \(1/V\) is plotted against \(z\). Where is the intercept? Take \(w\to0\) and \(D/(LS)\ll1\).**

**Solution.** Now \(J\simeq\Phi\eta\) varies with wavelength, and (3) gives \(qV/kT=\ln(1+J/J_0)\). For small \(s=J/J_0\),
\[
\frac1{\ln(1+s)}=\frac1s+\frac12-\frac{s}{12}+\dots
\]
Keep two terms and use \(1/\eta=1+z/L\):
\[
\frac{kT}{qV}\simeq\frac{J_0}{\Phi}\Big(1+\frac zL\Big)+\frac12
=\frac{J_0}{\Phi L}\Big[z+L\Big(1+\frac{\Phi}{2J_0}\Big)\Big].
\]
The apparent length is \(L(1+\Phi/2J_0)\). It tends to \(L\) only for \(\Phi\ll J_0\), where \(V\) is proportional to \(J\). With \(\Phi=2.48\times10^{12}\) and \(J_0=2.98\times10^{12}\) cm⁻²s⁻¹ the estimate is \(17.61\times1.416=24.9\) µm. A fit to the numerical solution, with \(S=2\times10^5\) cm/s, gives 24.0 µm, 36% above the true \(L\). Holding \(V\) fixed removes this error because the form of (3) is then never used.

## (f) How thick is thick?

**Replace the infinite base by a layer of thickness \(d\) whose back removes all excess holes. Take \(w\to0\). What happens to the plot when \(d\ll L\)?**

**Solution.** Replace the weight \(e^{-y/L}\) by a function \(f\) with \(f''=f/L^2\), \(f(0)=1\) and \(f(d)=0\):
\[
f(y)=\frac{\sinh[(d-y)/L]}{\sinh(d/L)} .
\]
The integrals of \(p\) cancel as before. The boundary terms at \(d\) vanish because \(f(d)=p(d)=0\), and \(f'(0)=-\coth(d/L)/L\), so
\[
J+\frac DL\coth\!\Big(\frac dL\Big)p(0)=\Phi\,\eta_d,\qquad
\eta_d=\int_0^d\alpha e^{-\alpha y}f(y)\,dy .
\]
The left side is still fixed by \(V\), but \(1/\eta_d\) is no longer linear in \(z\). For \(d\ll L\), \(f\to1-y/d\), and one integration by parts gives
\[
\eta_d=1-\frac1d\int_0^de^{-\alpha y}dy=1-\frac zd\big(1-e^{-d/z}\big).
\]
\(L\) has disappeared, and only the thickness \(d\) sets the scale. The intercept depends on the range of \(z\). For \(z\ll d\), \(1/\eta_d\simeq1+z/d\), which extrapolates to \(z=-d\). For \(z\gg d\), \(\eta_d\simeq d/(2z)-d^2/(6z^2)\), so \(1/\eta_d\simeq(2/d)(z+d/3)\), which extrapolates to \(z=-d/3\). In the opposite limit, \(d\gg L\),
\[
f=e^{-y/L}\,\frac{1-e^{-2(d-y)/L}}{1-e^{-2d/L}}
\]
differs appreciably from \(e^{-y/L}\) only within about \(L\) of the back, where the weight is already of order \(e^{-d/L}\).

Straight-line fits to numerical solutions, with \(L=17.61\) µm and penetration depths from 5.7 to 34.7 µm, give:

| \(d/L\) | back sink (µm) | reflecting back (µm) |
|---|---|---|
| 1 | 6.85 | 11.63 |
| 2 | 13.05 | 17.82 |
| 4 | 17.24 | 17.76 |
| 8.52 | 17.61 | 17.61 |

Here "reflecting" refers to holes; light passing \(d\) is lost in both columns. At \(d=4L\) the sink lowers the result by 2%. The reflecting value at \(2L\) lies near \(L\) although the layer is not thick. A reflecting back has the weight \(\cosh[(d-y)/L]/\cosh(d/L)\), which exceeds \(e^{-y/L}\) and raises collection, while the light lost beyond \(d\) lowers it. Near agreement at one thickness is therefore no proof that the thick-layer formula applies.

## (g) A silicon carbide epilayer

**An n-type 4H-SiC epilayer at 300 K has \(N=10^{15}\) cm⁻³, thickness 150 µm, hole mobility 120 cm²/Vs and \(\tau=1\) µs. The electron barrier at the surface is 0.80 eV, the relative permittivity 9.7, the conduction-band density of states \(1.7\times10^{19}\) cm⁻³ and the Richardson constant 146 A/cm²K². Take \(\alpha=5000\,(E-3.26)^2\) cm⁻¹, with \(E\) in eV. Construct the plot for \(V=10\) mV and read \(L\) from it.**

**Solution.** With \(kT/q=25.85\) mV, the Einstein relation gives \(D=120\times0.02585=3.102\) cm²/s. The length to be recovered is
\[
L=\sqrt{3.102\times10^{-6}}\ \text{cm}=17.61\ \text{µm}.
\]
The band bending is the barrier, less \(kT\ln(N_c/N)=0.252\) eV, less the photovoltage: \(0.80-0.252-0.010=0.538\) eV. Then \(w=\sqrt{2\varepsilon\psi/qN}=0.760\) µm and \(L_D=0.118\) µm. Equation (6) gives \(S=2.10\times10^5\) cm/s, so \(D/(LS)=0.8\%\).

Thermionic emission, taken as the only limit on the electron flux, gives \(J_0=2.98\times10^{12}\) cm⁻²s⁻¹, and (3) gives
\[
J=2.98\times10^{12}\,(e^{10/25.85}-1)=1.41\times10^{12}\ \text{cm}^{-2}\text{s}^{-1}.
\]
In so lightly doped a layer, electron drift and diffusion through the barrier would lower \(J_0\) by some tens of per cent. At fixed \(V\) this scales all the required fluxes alike and leaves the intercept unchanged.

The required fluxes were computed with hole drift, diffusion and generation resolved inside the depletion layer, a hole capture velocity of \(10^5\) cm/s at the surface, and a sink at 150 µm. Four of the eight points are:

| \(E\) (eV) | \(z\) (µm) | \(\Phi\) (10¹² cm⁻²s⁻¹) |
|---|---|---|
| 3.50 | 34.72 | 4.046 |
| 3.60 | 17.30 | 2.700 |
| 3.70 | 10.33 | 2.162 |
| 3.85 | 5.745 | 1.808 |

The line through all eight has slope \(7.7218\times10^{10}\) cm⁻²s⁻¹ per µm and value \(1.3641\times10^{12}\) cm⁻²s⁻¹ at \(z=0\). Hence
\[
L_{\rm read}=\frac{1.3641\times10^{12}}{7.7218\times10^{10}}\ \text{µm}=17.67\ \text{µm}=1.77\times10^{-3}\ \text{cm}.
\]
This is 0.05 µm above the input, far less than \(w\), as (5) predicts. A straight line fitted to \(1/\eta\) from (2), calculated with the same \(w\) and the input \(L\), gives 17.69 µm. The remaining 0.03 µm is the effect neglected in (b): holes created well inside the layer escape the small loss, of relative size \(D/(LS)\), suffered by holes at the edge, and this lowers the intercept by an amount proportional to \(wL_D\). In the resolved calculation, which uses the same parabolic potential as (6), at \(E=3.50\) eV the hole flux crossing the depletion edge divided by \(p(0)\) is \(2.09\times10^5\) cm/s, within 1% of (6). Holes created inside the layer are left out of this ratio, because (6) treats the flux as constant through the layer.

## (h) What limits the reading

**Which effects matter for this example, and how does it compare with a real layer?**

**Solution.** Each error below is introduced alone, with the other settings held.

- Random flux errors of 1% at each point scatter \(L\) by 0.50 µm (one standard deviation), or 2.8%. The extrapolation to negative \(z\) amplifies them.
- Ignoring the wavelength dependence of \(R\) gives 18.25 µm, for a rough refractive index rising from 2.80 to 2.89 over the range.
- Plotting optical power instead of photon flux gives 21.9 µm, because the photon energy varies along the plot.
- An absorption table 10% too high gives 16.1 µm. The whole \(z\) axis shrinks by 1.10, and \(L\) with it.
- A gap roughly 3 meV lower than the table assumes, as in a sample about 10 K warmer, gives 18.3 µm. This counts the gap shift alone; in an indirect-gap material the greater phonon occupation also raises \(\alpha\) and adds to the error.
- A drift of 0.1 K between readings changes \(J_0\), and hence the flux needed at fixed \(V\), by 1.1%. If such changes are random from reading to reading, they act like flux noise; a steady drift during the scan distorts the plot systematically.

The neglected material effects are smaller. The largest hole density is \(4\times10^{-7}\) of the doping, so injection is low. About 0.1% of the donors are neutral for a donor depth of 0.06 eV, and about 1% for a depth of 0.12 eV. The surface field is 0.014 MV/cm, against a breakdown field of roughly 2 MV/cm. The characteristic tunnelling energy, 0.3 meV, is far below \(kT\). On a wafer cut 4° off axis, a difference of 20% between the in-plane and axial diffusivities changes \(L\) by only about 0.05%. The barrier capacitance divided by its differential conductance gives a settling time of 0.4 ms, so each reading needs light that lasts many times longer.

The doping, mobility, lifetime and thickness are rough typical values for thick 4H-SiC epilayers intended for high-voltage devices. The absorption law is also rough, and a real evaluation needs a measured table. The barrier and capture velocity of a real surface vary with its preparation and may lie far from those chosen. The barrier alters the slope through \(J_0\). At fixed \(J_0\) and behind a deep barrier, the capture velocity has almost no effect unless it is very slow: with the lifetime \(\tau\) applied throughout the layer, the slope rises by only 2% when it falls from \(10^5\) to \(10^2\) cm/s. Neither moves the intercept appreciably, as long as the surface stays depleted and stable and injection stays low. The last condition limits the barrier from below, because \(J_0\) and the required flux grow exponentially as it falls: at 10 mV the largest hole density reaches about 4% of the doping for a barrier of 0.50 eV. A high barrier lengthens the settling time instead, to about half an hour at 1.2 eV if thermionic emission is the only exchange. The assumption of a thick layer can also fail. Better layers have lifetimes of several microseconds or more; at \(\tau=10\) µs and the same \(D\), \(L\) would be \(\sqrt{10}\times17.6=56\) µm and \(d/L\) only 2.7. With the penetration depths used here and \(w\to0\), the straight line would then read about 4% low for a back sink and 3% high for a reflecting back. Where such errors matter, the data should be fitted with the collection efficiency of a finite layer, as in (f), and a stated back condition. The remaining values are in the numerical output.

## Computed results

```
T = 300 K, kT/q = 25.85 mV, V held = 10.0 mV
hole mobility = 120 cm2/Vs, D = 3.102 cm2/s
lifetime = 1.00 us, true L = 17.613 um
doping = 1.0e+15 cm^-3, layer = 150 um
relative permittivity = 9.7, Nc = 1.7e+19 cm^-3
barrier = 0.80 eV, Richardson = 146 A/cm2K2
surface capture velocity = 1.0e+05 cm/s
absorption law: gap 3.26 eV, A 5000 /cm/eV2
band bending at V = 0.538 eV, w = 0.760 um
Debye length = 0.1177 um
J0 = 2.982e+12, J at V = 1.408e+12 cm^-2 s^-1
edge velocity: solver 2.086e+05, formula 2.103e+05 cm/s
E(eV) alpha(1/cm) z(um) R  Phi absorbed, incident (1/cm2s)
3.50    288.0  34.722 0.2244 4.0456e+12 5.2159e+12
3.55    420.5  23.781 0.2260 3.2003e+12 4.1348e+12
3.60    578.0  17.301 0.2276 2.6997e+12 3.4954e+12
3.65    760.5  13.149 0.2293 2.3791e+12 3.0868e+12
3.70    968.0  10.331 0.2309 2.1616e+12 2.8105e+12
3.75   1200.5   8.330 0.2325 2.0073e+12 2.6154e+12
3.80   1458.0   6.859 0.2341 1.8939e+12 2.4729e+12
3.85   1740.5   5.745 0.2357 1.8083e+12 2.3660e+12
fit slope = 7.7218e+10 cm^-2 s^-1 per um
fit value at z=0: 1.3641e+12 cm^-2 s^-1
L read from intercept = 17.665 um = 1.767e-03 cm
L from formula with finite w = 17.692 um
surface law: L read (um), slope (cm^-2 s^-1 per um)
  linear, fast: 17.613, 8.066e+10
  linear, slow: 17.613, 1.488e+12
  rising: 17.613, 1.587e+11
  saturating: 17.613, 3.454e+11
constant flux used = 2.481e+12 cm^-2 s^-1
constant flux, 1/V plot: L = 24.02 um, estimate 24.94 um
layer d/L: L read with back sink, reflecting back (um)
  1.00: 6.846, 11.629
  2.00: 13.052, 17.824
  4.00: 17.242, 17.764
  8.52: 17.613, 17.613
1% flux noise: L scatter = 0.501 um, linear rule 0.502 um
reflectance ignored: L = 18.25 um
power used for photon flux: L = 21.89 um
alpha table 10% too high: L = 16.06 um
10 K warmer (gap -3 meV): L = 18.32 um
0.1 K drift: J0 changes by 1.10 %
largest hole density = 3.78e+08 cm^-3, over doping 3.8e-07
neutral donor fraction = 1.2e-03
surface field = 0.0142 MV/cm
tunnelling energy E00 = 0.298 meV
4 deg off-cut, in-plane D ratio 0.8: L changes -0.049 %
electrical settling time = 0.416 ms
```
